# Choosing the time step in unguided diffusion Monte Carlo: verification in Python

```python
# Unguided diffusion Monte Carlo for the harmonic oscillator.
# Result under test: walkers that take Gaussian steps of variance tau and
# branch with mean copy number exp(-tau*(V - E_T)) have a mean potential
# that tends to E0 = 1/2 as tau -> 0. At finite tau it is
#   after branching : s/2,  s = -tau/2 + sqrt(1 + tau^2/4)
#   before branching: S/2,  S = +tau/2 + sqrt(1 + tau^2/4)
# and the population grows as exp(t*(E_T - E_g)), E_g = asinh(tau/2)/tau.
# Oscillator units: hbar = mass = omega = 1, V = x^2/2.
# Example: the harmonic stretch of CO, with omega from CCSD(T)/cc-pVDZ.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf, cc

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_ANG = const.value("Bohr radius") * 1e10
U_TO_ME = const.value("atomic mass constant") / const.m_e


def variances(tau):
    """Stationary walker variance after and before branching."""
    root = np.sqrt(1 + tau**2 / 4)
    return root - tau / 2, root + tau / 2


def growth_energy(tau):
    return np.arcsinh(tau / 2) / tau


# ---------- CO potential curve ----------
def co_energy(distance_ang):
    mol = gto.M(atom=f"C 0 0 0; O 0 0 {distance_ang}", basis="cc-pvdz",
                verbose=0)
    mean_field = scf.RHF(mol).run(conv_tol=1e-11)
    coupled = cc.CCSD(mean_field, frozen=2).run(conv_tol=1e-9)
    assert mean_field.converged and coupled.converged
    return coupled.e_tot + coupled.ccsd_t()


distances = 1.145 + 0.025 * np.arange(-2, 3)
energies = np.array([co_energy(d) for d in distances])
offset = energies.min()
curve = np.polynomial.Polynomial.fit(distances / BOHR_ANG,
                                     energies - offset, 4)
r_eq = brentq(curve.deriv(), distances[0] / BOHR_ANG,
              distances[-1] / BOHR_ANG)
force_constant = curve.deriv(2)(r_eq)
# A point not used in the fit must lie on the curve.
check_distance = 1.145 + 0.0375
curve_error = abs(co_energy(check_distance) - offset
                  - curve(check_distance / BOHR_ANG))
assert curve_error < 2e-6
mass_c, mass_o = 12.0, 15.994915
reduced_u = mass_c * mass_o / (mass_c + mass_o)
mu = reduced_u * U_TO_ME
omega = np.sqrt(force_constant / mu)
length = 1 / np.sqrt(mu * omega)
unit_ev = omega * HARTREE_EV
unit_ang = length * BOHR_ANG

# ---------- mean potential over phi0 equals the energy ----------
x = np.linspace(-9, 9, 301)
dx = x[1] - x[0]


def ground_state(potential):
    """Lowest state of -1/2 d2/dx2 + V in a sinc basis on the grid."""
    index = np.arange(len(x))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 6,
                       (1.0 - 2.0 * (diff % 2)) / safe**2) / dx**2
    values, vectors = np.linalg.eigh(kinetic + np.diag(potential))
    phi = vectors[:, 0]
    return values[0], phi * np.sign(phi.sum())


v_osc = x**2 / 2
e_osc, phi_osc = ground_state(v_osc)
v_over_phi = (v_osc * phi_osc).sum() / phi_osc.sum()
v_over_phi2 = (v_osc * phi_osc**2).sum() / (phi_osc**2).sum()
assert abs(e_osc - 0.5) < 1e-8
assert abs(v_over_phi - e_osc) < 1e-7
assert abs(v_over_phi2 - 0.25) < 1e-8
v_anh = (curve(r_eq + length * x) - curve(r_eq)) / omega
e_anh, phi_anh = ground_state(v_anh)
v_anh_mean = (v_anh * phi_anh).sum() / phi_anh.sum()
assert abs(v_anh_mean - e_anh) < 1e-6
assert 1e-5 < abs(e_anh - 0.5) < 0.01

# ---------- one cycle on a displaced Gaussian, by quadrature ----------
tau_q, m_q, s_q = 0.3, 1.3, 0.4
kernel_q = np.exp(-(x[:, None] - x)**2 / (2 * tau_q))
kernel_q *= dx / np.sqrt(2 * np.pi * tau_q)
density = np.exp(-tau_q * v_osc) * (
    kernel_q @ np.exp(-(x - m_q)**2 / (2 * s_q)))
density /= density.sum()
mean_q = (x * density).sum()
var_q = ((x - mean_q)**2 * density).sum()
denominator = 1 + tau_q * (s_q + tau_q)
assert abs(mean_q - m_q / denominator) < 1e-9
assert abs(var_q - (s_q + tau_q) / denominator) < 1e-9


# ---------- stationary state of the full cycle, from its matrix ----------
def cycle_matrix_results(tau):
    gauss = np.exp(-(x[:, None] - x)**2 / (2 * tau))
    gauss *= dx / np.sqrt(2 * np.pi * tau)
    half = np.exp(-tau * v_osc / 2)
    values, vectors = np.linalg.eigh(half[:, None] * gauss * half)
    after = half * np.abs(vectors[:, -1])
    before = gauss @ after
    after /= after.sum()
    before /= before.sum()
    return ((v_osc * after).sum(), (v_osc * before).sum(),
            -np.log(values[-1]) / tau, values[-2] / values[-1],
            values[-3] / values[-1], after)


taus = [0.2, 0.1, 0.05]
for tau in taus:
    v_after, v_before, e_grow, ratio1, ratio2, dens = \
        cycle_matrix_results(tau)
    s_after, s_before = variances(tau)
    assert abs(v_after - s_after / 2) < 1e-9
    assert abs(v_before - s_before / 2) < 1e-9
    assert abs(e_grow - growth_energy(tau)) < 1e-9
    assert abs(ratio1 - s_before**-2) < 1e-9
    assert abs(ratio2 - s_before**-4) < 1e-9
    gaussian = np.exp(-x**2 / (2 * s_after))
    assert np.abs(dens - gaussian / gaussian.sum()).max() < 1e-9
    # Leading time-step errors, tested on the matrix values.
    assert abs((v_after - 0.5) / tau + 0.25) < 0.1 * tau
    assert abs((v_before - 0.5) / tau - 0.25) < 0.1 * tau
    average = (v_after + v_before) / 2
    assert abs((average - 0.5) / tau**2 - 1 / 16) < 1e-3
    assert abs((e_grow - 0.5) / tau**2 + 1 / 48) < 1e-3

# ---------- the random copy rule has the required mean ----------
uniform = (np.arange(100000) + 0.5) / 100000
for weight in (0.37, 0.98, 1.04, 2.6):
    assert abs(np.floor(weight + uniform).mean() - weight) < 2e-5


# ---------- the Monte Carlo itself ----------
def cycle(walkers, tau, e_trial, rng):
    """Diffuse and branch; return new walkers and mean V before branching."""
    moved = walkers + np.sqrt(tau) * rng.standard_normal(len(walkers))
    v = 0.5 * moved**2
    weight = np.exp(-tau * (v - e_trial))
    copies = (weight + rng.random(len(moved))).astype(int)
    return np.repeat(moved, copies), v.mean()


def run_dmc(tau, n_target, warm_time, total_time, n_blocks, rng):
    walkers = np.zeros(n_target)
    e_trial = 0.0
    warm = round(warm_time / tau)
    steps = round(total_time / tau)
    record = np.empty((steps, 4))
    for k in range(-warm, steps):
        old_number = len(walkers)
        walkers, before = cycle(walkers, tau, e_trial, rng)
        number = len(walkers)
        after = 0.5 * np.dot(walkers, walkers) / number
        if k >= 0:
            grow = e_trial - np.log(number / old_number) / tau
            record[k] = after, before, (after + before) / 2, grow
        e_trial = after + np.log(n_target / number)
    blocks = record.reshape(n_blocks, -1, 4).mean(axis=1)
    return blocks.mean(axis=0), blocks.std(axis=0, ddof=1) / n_blocks**0.5


rng = np.random.default_rng(20)
n_target, warm_time, total_time, n_blocks = 4000, 10.0, 600.0, 30
results = {}
for tau in taus:
    mean, error = run_dmc(tau, n_target, warm_time, total_time,
                          n_blocks, rng)
    s_after, s_before = variances(tau)
    formula = np.array([s_after / 2, s_before / 2,
                        (s_after + s_before) / 4, growth_energy(tau)])
    assert np.all(error < 0.003)
    assert np.all(np.abs(mean - formula) < 5 * error), (tau, mean, error)
    # The first-order bias is visible, with opposite signs.
    assert mean[0] + 5 * error[0] < 0.5 < mean[1] - 5 * error[1]
    results[tau] = mean, error, formula

# ---------- fixed trial energy: growth, but unchanged shape ----------
tau_f, steps_f, e_fixed, n_start = 0.1, 50, 0.7, 20000
walkers = np.sqrt(variances(tau_f)[0]) * rng.standard_normal(n_start)
for _ in range(steps_f):
    walkers, _unused = cycle(walkers, tau_f, e_fixed, rng)
growth_seen = len(walkers) / n_start
growth_law = np.exp(tau_f * steps_f * (e_fixed - growth_energy(tau_f)))
v_free = 0.5 * np.mean(walkers**2)
assert abs(growth_seen / growth_law - 1) < 0.06
assert abs(v_free - variances(tau_f)[0] / 2) < 0.04

# ---------- printed numbers ----------
print("CO, frozen-core CCSD(T)/cc-pVDZ, harmonic stretch")
print(f"bond lengths used: {distances[0]:.3f} to {distances[-1]:.3f}"
      f" angstrom, {len(distances)} points")
print(f"equilibrium bond length: {r_eq * BOHR_ANG:.4f} angstrom")
k_ev = force_constant * HARTREE_EV / BOHR_ANG**2
print(f"force constant: {k_ev:.2f} eV/angstrom^2")
print(f"masses C, O, reduced: {mass_c:.4f}, {mass_o:.4f},"
      f" {reduced_u:.4f} u")
print(f"energy unit hbar*omega: {unit_ev:.5f} eV")
print(f"length unit 1/sqrt(mu*omega): {unit_ang:.5f} angstrom")
print(f"harmonic E0: {unit_ev / 2:.5f} eV = {omega / 2:.7f} hartree")
print(f"mean V over phi0: {v_over_phi * unit_ev:.5f} eV")
print(f"mean V over phi0^2: {v_over_phi2 * unit_ev:.5f} eV")
print(f"E0 of quartic curve: {e_anh * unit_ev:.5f} eV")
print(f"mean V over its phi0: {v_anh_mean * unit_ev:.5f} eV")
print(f"anharmonic shift of E0: {(e_anh - 0.5) * unit_ev:.5f} eV")
print(f"target walkers: {n_target}; blocks: {n_blocks}")
print(f"warm-up, measured time: {warm_time:.0f}, {total_time:.0f} /omega")
names = ["V after branching", "V before branching",
         "average of the two", "growth energy"]
for tau in taus:
    mean, error, formula = results[tau]
    print(f"tau = {tau} /omega, cycles measured:"
          f" {round(total_time / tau)}, step width"
          f" {np.sqrt(tau) * unit_ang:.5f} angstrom")
    for name, a, b, c in zip(names, mean, error, formula):
        print(f"  {name}: run {a * unit_ev:.5f} +- {b * unit_ev:.5f},"
              f" formula {c * unit_ev:.5f} eV")
best, best_error, _formula = results[taus[-1]]
print(f"main result (average, tau = {taus[-1]}):"
      f" {best[2] * unit_ev:.5f} +- {best_error[2] * unit_ev:.5f} eV"
      f" = {best[2] * omega:.7f} hartree")
print(f"same in units of hbar*omega: {best[2]:.5f} +- {best_error[2]:.5f}")
s_after, s_before = variances(0.1)
print(f"tau = 0.1: variances s, S = {s_after:.5f}, {s_before:.5f}"
      " (length unit squared)")
print(f"tau = 0.1: error factors per cycle, mean {s_before**-2:.5f},"
      f" variance {s_before**-4:.5f}")
print(f"fixed E_T = {e_fixed * unit_ev:.5f} eV, tau = {tau_f} /omega,"
      f" {steps_f} cycles, {n_start} walkers at start")
print(f"  population ratio: run {growth_seen:.3f}, law {growth_law:.3f}")
print(f"  mean V at the end: {v_free * unit_ev:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
CO, frozen-core CCSD(T)/cc-pVDZ, harmonic stretch
bond lengths used: 1.095 to 1.195 angstrom, 5 points
equilibrium bond length: 1.1446 angstrom
force constant: 115.89 eV/angstrom^2
masses C, O, reduced: 12.0000, 15.9949, 6.8562 u
energy unit hbar*omega: 0.26582 eV
length unit 1/sqrt(mu*omega): 0.04789 angstrom
harmonic E0: 0.13291 eV = 0.0048843 hartree
mean V over phi0: 0.13291 eV
mean V over phi0^2: 0.06645 eV
E0 of quartic curve: 0.13255 eV
mean V over its phi0: 0.13255 eV
anharmonic shift of E0: -0.00036 eV
target walkers: 4000; blocks: 30
warm-up, measured time: 10, 600 /omega
tau = 0.2 /omega, cycles measured: 3000, step width 0.02142 angstrom
  V after branching: run 0.12042 +- 0.00011, formula 0.12028 eV
  V before branching: run 0.14700 +- 0.00014, formula 0.14686 eV
  average of the two: run 0.13371 +- 0.00012, formula 0.13357 eV
  growth energy: run 0.13270 +- 0.00017, formula 0.13269 eV
tau = 0.1 /omega, cycles measured: 6000, step width 0.01514 angstrom
  V after branching: run 0.12630 +- 0.00015, formula 0.12643 eV
  V before branching: run 0.13959 +- 0.00016, formula 0.13972 eV
  average of the two: run 0.13294 +- 0.00015, formula 0.13307 eV
  growth energy: run 0.13284 +- 0.00017, formula 0.13285 eV
tau = 0.05 /omega, cycles measured: 12000, step width 0.01071 angstrom
  V after branching: run 0.12962 +- 0.00012, formula 0.12963 eV
  V before branching: run 0.13626 +- 0.00013, formula 0.13627 eV
  average of the two: run 0.13294 +- 0.00013, formula 0.13295 eV
  growth energy: run 0.13286 +- 0.00013, formula 0.13289 eV
main result (average, tau = 0.05): 0.13294 +- 0.00013 eV = 0.0048856 hartree
same in units of hbar*omega: 0.50013 +- 0.00047
tau = 0.1: variances s, S = 0.95125, 1.05125 (length unit squared)
tau = 0.1: error factors per cycle, mean 0.90488, variance 0.81880
fixed E_T = 0.18607 eV, tau = 0.1 /omega, 50 cycles, 20000 walkers at start
  population ratio: run 2.670, law 2.721
  mean V at the end: 0.1266 eV
done: every assertion held
```
